# Vacancy Correlation Factors from Lattice Return Probabilities, with Error Estimates: verification in Python

```python
"""
Vacancy-mediated tracer correlation factor from lattice return probabilities.

Result under test, for the square and simple-cubic lattices:
f = (1 + t)/(1 - t), t = P_forward - P_back = -a(2e)/z,
which is 1/(pi - 1) on the square lattice and about 0.653 on the simple-cubic
lattice (anion sublattice of fluorite), for vanishing vacancy fraction.

Symbols: z = number of nearest neighbours; e = nearest-neighbour vector;
a(r) = expected visits of a free walk to its start minus visits to r, as the
limit of the difference for a long walk;
G0 = expected visits to the start (infinite in two dimensions);
P_b = probability that a vacancy starting at -e_x first enters the tracer
site (the origin) from neighbour b; t = mean cosine of successive jumps.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ive, gamma


def neighbours(dim):
    eye = np.eye(dim, dtype=int)
    return [tuple(int(x) for x in sign * eye[axis])
            for axis in range(dim) for sign in (1, -1)]


def integrate_half_line(func):
    """Integral from 0 to infinity; the tail uses time = 1/y**2."""
    opts = dict(epsabs=1e-10, epsrel=1e-10, limit=100)
    head = quad(func, 0, 1, **opts)[0]
    tail = quad(lambda y: 2 * func(1 / y**2) / y**3, 0, 1, **opts)[0]
    return head + tail


def occupation(site, time):
    """Probability of a continuous-time walk (unit total rate) at site."""
    return np.prod([ive(abs(c), time / len(site)) for c in site])


def kernel(site):
    origin = (0,) * len(site)
    return integrate_half_line(
        lambda time: occupation(origin, time) - occupation(site, time))


def correlation(t):
    return (1 + t) / (1 - t)


def return_probabilities(dim, inverse_g0):
    """Infinite-lattice entry probabilities for a vacancy starting at -e_x."""
    steps = neighbours(dim)
    start = steps[1]
    a_start = kernel(start)
    result = {}
    for b in steps:
        a_b = kernel(b)
        separation = tuple(p - q for p, q in zip(start, b))
        a_sep = kernel(separation) if any(separation) else 0.0
        result[b] = (a_start + a_b - a_sep
                     - a_start * a_b * inverse_g0) / (2 * dim)
    return result


def torus_kernel(length, site):
    """Potential kernel of a periodic lattice as an explicit Fourier sum."""
    dim = len(site)
    k = 2 * np.pi * np.arange(length) / length
    grids = np.meshgrid(*([k] * dim), indexing="ij")
    denominator = 1 - sum(np.cos(g) for g in grids) / dim
    numerator = 1 - np.cos(sum(c * g for c, g in zip(site, grids)))
    denominator.flat[0] = 1.0
    return np.sum(numerator / denominator) / length**dim


def torus_states(length, dim):
    sites = [s for s in itertools.product(range(length), repeat=dim) if any(s)]
    return sites, {s: i for i, s in enumerate(sites)}


def wrap(site, length):
    return tuple(c % length for c in site)


def absorbing_chain(length, dim):
    """Entry probabilities on a torus from a direct Markov-chain solution."""
    sites, index = torus_states(length, dim)
    steps = neighbours(dim)
    matrix = np.eye(len(sites))
    for s in sites:
        for d in steps:
            new = wrap([x + y for x, y in zip(s, d)], length)
            if any(new):
                matrix[index[new], index[s]] -= 1 / len(steps)
    source = np.zeros(len(sites))
    source[index[wrap(steps[1], length)]] = 1
    visits = np.linalg.solve(matrix, source)
    return {b: visits[index[wrap(b, length)]] / len(steps) for b in steps}


def spectral_factor(length, dim, rate_ratio=1.0, k=0.005):
    """Correlation factor from the diffusive eigenvalue -D k**2 of the joint
    tracer-vacancy motion; rate_ratio = tracer rate / host-atom rate."""
    sites, index = torus_states(length, dim)
    generator = np.zeros((len(sites), len(sites)), complex)
    for s in sites:
        old = index[s]
        for d in neighbours(dim):
            new = wrap([x + y for x, y in zip(s, d)], length)
            if any(new):
                generator[index[new], old] += 1
                generator[old, old] -= 1
            else:
                # The tracer moves by -d; the vacancy is then at +d from it.
                after = index[wrap(d, length)]
                generator[after, old] += rate_ratio * np.exp(-1j * k * d[0])
                generator[old, old] -= rate_ratio
    assert np.allclose(generator, generator.conj().T)
    top = np.linalg.eigvalsh(generator)[-1]
    return -top / k**2 * len(sites) / rate_ratio


def propagate_cubic_walk(length, checkpoints):
    """Accumulate first entries by explicit time steps of the vacancy walk."""
    steps = neighbours(3)
    density = np.zeros((length,) * 3)
    density[steps[1]] = 1
    entered = dict.fromkeys(steps, 0.0)
    saved = []
    for step in range(1, max(checkpoints) + 1):
        for b in steps:
            entered[b] += density[b] / 6
        density = sum(np.roll(density, sign, axis)
                      for axis in range(3) for sign in (1, -1)) / 6
        density[0, 0, 0] = 0
        if step in checkpoints:
            saved.append(dict(entered))
    return saved


# ---- Geometry of the fluorite anion sublattice ----
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
anions = np.vstack([fcc + 0.25, fcc + 0.75]) % 1
images = np.array(list(itertools.product((-1, 0, 1), repeat=3)))
all_anions = (anions[:, None, :] + images[None, :, :]).reshape(-1, 3)
for anion in anions:
    vectors = all_anions - anion
    distances = np.linalg.norm(vectors, axis=1)
    shortest = distances[distances > 1e-9].min()
    bonds = vectors[np.abs(distances - shortest) < 1e-9]
    found = {tuple(int(x) for x in np.rint(v / shortest)) for v in bonds}
    assert len(bonds) == 6 and found == set(neighbours(3))
    assert np.allclose(bonds / shortest, np.rint(bonds / shortest))
spacing_over_cell = shortest

# ---- Infinite-lattice results ----
g0 = integrate_half_line(lambda time: occupation((0, 0, 0), time))
watson = (np.sqrt(6) / (32 * np.pi**3) * gamma(1 / 24) * gamma(5 / 24)
          * gamma(7 / 24) * gamma(11 / 24))
assert abs(g0 - watson) < 1e-7
a11, a20 = kernel((1, 1)), kernel((2, 0))
a110, a200 = kernel((1, 1, 0)), kernel((2, 0, 0))
assert abs(a11 - 4 / np.pi) < 1e-7
assert abs(a20 - (4 - 8 / np.pi)) < 1e-7
assert abs(a200 - (6 - 4 * a110)) < 1e-7
assert abs(kernel((1, 0)) - 1) < 1e-7 and abs(kernel((1, 0, 0)) - 1) < 1e-7
p_square = return_probabilities(2, 0.0)
p_cubic = return_probabilities(3, 1 / g0)
t_square = p_square[(1, 0)] - p_square[(-1, 0)]
t_cubic = p_cubic[(1, 0, 0)] - p_cubic[(-1, 0, 0)]
f_square, f_cubic = correlation(t_square), correlation(t_cubic)
assert abs(sum(p_square.values()) - 1) < 1e-7
assert abs(sum(p_cubic.values()) - (1 - 1 / g0)) < 1e-7
assert abs(f_square - 1 / (np.pi - 1)) < 1e-7
assert abs(f_cubic - 0.653) < 5e-4

# ---- Infinite-lattice values against extrapolated finite lattice sums ----
torus_t = {}
for dim, sizes in ((2, (64, 128)), (3, (32, 64))):
    double = (2,) + (0,) * (dim - 1)
    for size in sizes:
        torus_t[dim, size] = -torus_kernel(size, double) / (2 * dim)
    weight = 2**dim
    extrapolated = (weight * torus_t[dim, sizes[1]]
                    - torus_t[dim, sizes[0]]) / (weight - 1)
    assert abs(extrapolated - (t_square if dim == 2 else t_cubic)) < 1e-6

# ---- Return probabilities, diffusion and isotope formula on finite tori ----
spectral_results = {}
for dim, size in ((2, 11), (3, 7)):
    steps = neighbours(dim)
    start = steps[1]
    chain = absorbing_chain(size, dim)
    a_one = torus_kernel(size, start)
    for b in steps:
        separation = tuple(p - q for p, q in zip(start, b))
        formula = (2 * a_one - torus_kernel(size, separation)) / (2 * dim)
        assert abs(chain[b] - formula) < 1e-10
    f_return = correlation(chain[steps[0]] - chain[start])
    f_spectrum = spectral_factor(size, dim)
    assert abs(f_spectrum / f_return - 1) < 1e-4  # finite wave number
    spectral_results[dim] = (size, f_return, f_spectrum)
    memory_loss = 2 * f_return / (1 - f_return)
    for ratio in (0.5, 3.0):
        predicted = memory_loss / (memory_loss + 2 * ratio)
        assert abs(spectral_factor(size, dim, ratio) / predicted - 1) < 1e-4

# ---- Explicit walk with escape; common tail falls as 1/sqrt(steps) ----
early, late = propagate_cubic_walk(64, (64, 256))
for b in neighbours(3):
    assert abs(2 * late[b] - early[b] - p_cubic[b]) < 1e-3
f_walk = correlation(late[(1, 0, 0)] - late[(-1, 0, 0)])
assert abs(f_walk - f_cubic) < 5e-4  # truncation after 256 steps

# ---- Worked example: rough regime of nominally pure ceria ----
cell_nm, barrier_ev, attempt_hz = 0.54, 0.6, 1e13
temperature, vacancy_fraction, permittivity = 1000.0, 2e-5, 25.0
film_nm, field_mv_cm, extra_barrier_ev = 10.0, 1.0, 0.5
kt_ev = const.k * temperature / const.e
spacing_nm = spacing_over_cell * cell_nm
spacing_m = spacing_nm * 1e-9
jump_rate = attempt_hz * np.exp(-barrier_ev / kt_ev)
d_vacancy = jump_rate * (spacing_m * 100)**2
d_charge = vacancy_fraction * d_vacancy
d_tracer = f_cubic * d_charge
vacancy_density = vacancy_fraction / spacing_m**3
charge = 2 * const.e
conductivity = (vacancy_density * (1 - vacancy_fraction) * charge**2
                * d_vacancy * 1e-4 / (const.k * temperature)) / 100
diffusion_time = (film_nm * 1e-7)**2 / (2 * d_tracer)

# Sizes of effects left out of the ideal model
epsilon = permittivity * const.epsilon_0
trap_distance = np.sqrt(3) / 4 * cell_nm * 1e-9
binding_ev = 2 * const.e / (4 * np.pi * epsilon * trap_distance)
trap_weight = 8 * 2 * vacancy_fraction * np.exp(binding_ev / kt_ev)
trapped = trap_weight / (1 + trap_weight)
debye_m = np.sqrt(epsilon * const.k * temperature
                  / (vacancy_density * charge**2))
screening_ratio = (charge**2 / (8 * np.pi * epsilon * debye_m)
                   / (const.k * temperature))
cell_f = correlation(torus_t[3, 32])
finite_shift = (cell_f - f_cubic) * 32**3 * vacancy_fraction
mass_rate_ratio = np.sqrt(16 / 18)
loss = 2 * f_cubic / (1 - f_cubic)
f_heavy = loss / (loss + 2 * mass_rate_ratio)
isotope_change = mass_rate_ratio * f_heavy / f_cubic - 1
long_jump = 12 * 2 / 6 * np.exp(-extra_barrier_ev / kt_ev)
tunnelling = (const.h * attempt_hz / (const.k * temperature))**2 / 24
half_work = (charge * field_mv_cm * 1e8 * spacing_m
             / (2 * const.k * temperature))
field_change = np.sinh(half_work) / half_work - 1

print("INFINITE-LATTICE RESULTS (dimensionless)")
print(f"Square: a(1,1) = {a11:.6f}, a(2,0) = {a20:.6f}")
print(f"Square: P_back = {p_square[(-1, 0)]:.6f}")
print(f"Square: P_forward = {p_square[(1, 0)]:.6f}")
print(f"Square: P_side, each of 2 = {p_square[(0, 1)]:.6f}")
print(f"Square: mean cosine t = {t_square:.6f}")
print(f"Square: f = {f_square:.6f}; 1/(pi-1) = {1 / (np.pi - 1):.6f}")
print(f"Cubic: G0 = {g0:.6f}; total return = {1 - 1 / g0:.6f}")
print(f"Cubic: a(1,1,0) = {a110:.6f}, a(2,0,0) = {a200:.6f}")
print(f"Cubic: P_back = {p_cubic[(-1, 0, 0)]:.6f}")
print(f"Cubic: P_forward = {p_cubic[(1, 0, 0)]:.6f}")
print(f"Cubic: P_side, each of 4 = {p_cubic[(0, 1, 0)]:.6f}")
print(f"Cubic: mean cosine t = {t_cubic:.6f}; f = {f_cubic:.6f}")
print("INDEPENDENT CHECKS (dimensionless)")
for dim, (size, f_return, f_spectrum) in spectral_results.items():
    print(f"{dim}D torus, edge {size} sites: f return = {f_return:.6f}, "
          f"f spectrum = {f_spectrum:.6f}")
print(f"Cubic walk after 256 steps: f = {f_walk:.6f}")
print("EXAMPLE INPUTS (rough regime of nominally pure ceria)")
print(f"Cell edge = {cell_nm:.2f} nm; anion spacing = {spacing_nm:.2f} nm")
print(f"Migration energy = {barrier_ev:.2f} eV")
print(f"Attempt frequency = {attempt_hz:.1e} Hz")
print(f"Temperature = {temperature:.0f} K; kT = {kt_ev:.5f} eV")
print(f"Vacancy site fraction = {vacancy_fraction:.1e}")
print(f"Singly charged acceptors per cation = {4 * vacancy_fraction:.1e}")
print(f"Relative permittivity = {permittivity:.0f}")
print("EXAMPLE RESULTS")
print(f"Vacancy jump rate per direction = {jump_rate:.4e} 1/s")
print(f"Vacancy density = {vacancy_density * 1e-6:.4e} 1/cm3")
print(f"Vacancy diffusivity = {d_vacancy:.4e} cm2/s")
print(f"Charge diffusivity = {d_charge:.4e} cm2/s")
print(f"Tracer diffusivity = {d_tracer:.4e} cm2/s")
print(f"Ionic conductivity = {conductivity:.4e} S/cm")
print(f"Time for {film_nm:.0f} nm rms displacement on one axis = "
      f"{diffusion_time * 1e3:.3f} ms")
print("NEGLECTED EFFECTS")
print(f"Point-charge binding to a singly charged acceptor = {binding_ev:.3f} eV")
print(f"Vacancies trapped at nearest sites of singly charged acceptors, acceptor depletion ignored = {100*trapped:.2f} %")
print(f"Debye length = {debye_m * 1e9:.2f} nm")
print(f"Debye-Hueckel energy per vacancy / kT, rough mean-field value = {screening_ratio:.3f}")
print(f"Finite-fraction shift of f, order of magnitude from a one-vacancy periodic cell = {finite_shift:.2e}")
print(f"Oxygen-18/16 jump-rate ratio, full mass effect = "
      f"{mass_rate_ratio:.4f}")
print(f"Resulting change of tracer diffusivity = {100*isotope_change:.2f} %")
print(f"Assumed extra barrier of diagonal jumps = {extra_barrier_ev:.2f} eV")
print(f"Diagonal-jump share relative to D_v = {100*long_jump:.2f} %")
print(f"Leading tunnelling correction to rate = {100*tunnelling:.2f} %")
print(f"Nonlinear drift excess at {field_mv_cm:.0f} MV/cm = "
      f"{100*field_change:.2f} %")
print("all good")
```

Running it gives:

```
INFINITE-LATTICE RESULTS (dimensionless)
Square: a(1,1) = 1.273240, a(2,0) = 1.453521
Square: P_back = 0.500000
Square: P_forward = 0.136620
Square: P_side, each of 2 = 0.181690
Square: mean cosine t = -0.363380
Square: f = 0.466942; 1/(pi-1) = 0.466942
Cubic: G0 = 1.516386; total return = 0.340537
Cubic: a(1,1,0) = 1.185237, a(2,0,0) = 1.259050
Cubic: P_back = 0.223423
Cubic: P_forward = 0.013581
Cubic: P_side, each of 4 = 0.025883
Cubic: mean cosine t = -0.209842; f = 0.653109
INDEPENDENT CHECKS (dimensionless)
2D torus, edge 11 sites: f return = 0.476008, f spectrum = 0.476007
3D torus, edge 7 sites: f return = 0.656084, f spectrum = 0.656083
Cubic walk after 256 steps: f = 0.653182
EXAMPLE INPUTS (rough regime of nominally pure ceria)
Cell edge = 0.54 nm; anion spacing = 0.27 nm
Migration energy = 0.60 eV
Attempt frequency = 1.0e+13 Hz
Temperature = 1000 K; kT = 0.08617 eV
Vacancy site fraction = 2.0e-05
Singly charged acceptors per cation = 8.0e-05
Relative permittivity = 25
EXAMPLE RESULTS
Vacancy jump rate per direction = 9.4653e+09 1/s
Vacancy density = 1.0161e+18 1/cm3
Vacancy diffusivity = 6.9002e-06 cm2/s
Charge diffusivity = 1.3800e-10 cm2/s
Tracer diffusivity = 9.0131e-11 cm2/s
Ionic conductivity = 5.2142e-05 S/cm
Time for 10 nm rms displacement on one axis = 5.547 ms
NEGLECTED EFFECTS
Point-charge binding to a singly charged acceptor = 0.493 eV
Vacancies trapped at nearest sites of singly charged acceptors, acceptor depletion ignored = 8.87 %
Debye length = 5.41 nm
Debye-Hueckel energy per vacancy / kT, rough mean-field value = 0.247
Finite-fraction shift of f, order of magnitude from a one-vacancy periodic cell = 1.83e-05
Oxygen-18/16 jump-rate ratio, full mass effect = 0.9428
Resulting change of tracer diffusivity = -3.81 %
Assumed extra barrier of diagonal jumps = 0.50 eV
Diagonal-jump share relative to D_v = 1.21 %
Leading tunnelling correction to rate = 0.96 %
Nonlinear drift excess at 1 MV/cm = 1.64 %
all good
```
